Kramers doublets: principal g values and the sign of their product, part 2

The problem is to find the principal g values of a Kramers doublet |1⟩, |2⟩, and the sign s of their product, from its moment matrices. The doublet lies Δ from all other levels of H0; Θ is time reversal. In a field B, H = H0 + μB B·m, with dimensionless m = L + g_e S and moment μ = −μB m. Axes are right-handed, σ_a are Pauli matrices, and g has rows g_k:

m_k = ½ Σ_a g_ka σ_a.  (1)

g_kx = 2 Re (m_k)₁₂,  g_ky = −2 Im (m_k)₁₂,  g_kz = 2 (m_k)₁₁.  (2)

G_kl = 2 Tr(m_km_l) = (g gᵀ)_kl.  (3)

ΔE = μB √(B·G·B).  (4)

det g = 4 Im Tr(m_xm_ym_z).  (5)

G has eigenvalues g_X² ≤ g_Y² ≤ g_Z² and principal axes X, Y, Z. The sign s = sign det g survives any basis change U; transposing the matrices reverses it. A canonical basis gives

g = diag(|g_X|, s|g_Y|, |g_Z|).  (6)

The splitting (4) has relative error of order (μB B/Δ)², so its absolute error grows eightfold when the field doubles.

With repeated indices summed, g_k × g_l = ε_kln c_n and c = det g G⁻¹g give

[m_k, m_l] = i det g ε_kln (G⁻¹m)_n.  (7)

d⟨m⟩/dt = (μB/ħ) det g  B × G⁻¹⟨m⟩.  (8)

For B along Z, an equal superposition of the two levels traces an ellipse of signed area sπ|g_Xg_Y|/4, and the circular-polarization intensities obey

I₊ − I₋ = s|g_Xg_Y|.  (9)

Over all field directions n, the lower state has Chern number C = s. With u = gᵀn/|gᵀn|,

dΩ_u = det g dΩ_n / |gᵀn|³.  (10)

For one hole in a closed shell, a one-electron operator o has matrix elements

O_ij = δ_ij Tr o − o_ji.  (11)

Section 6: an error δg cannot change s if ‖δg‖₂ < |g_X|, the smallest modulus. Small moduli are taken from the singular values (SVD) of g. An origin shift d changes L by −d × p, with p the momentum.

7. Example with a closed form: t2g⁵

The model keeps the orbitals yz, xz, xy with energies ε, the coupling ζ l·s, and m = k l + g_e s per electron; the e_g orbitals and electron repulsion are omitted. For p functions l_z x = iy, l_z y = −ix, l_z z = 0 and cyclically. For d functions L_z yz = −i(x∂_y − y∂_x)yz = −i xz, L_z xz = +i yz, and L_z xy = −i(x² − y²) leaves the space. With the labels yz → x, xz → y, xy → z, the projected operator is l = −l_p.

In the basis x↓, iy↓, z↑, using s_x↑ = ½↓, s_y↑ = (i/2)↓, s_y↓ = −(i/2)↑:

l_p·s z↑ = (−iy)(½↓) + (ix)(i/2 ↓) = −½ iy↓ − ½ x↓,
l_p·s x↓ = (−iz)(−i/2 ↑) + (iy)(−½↓) = −½ z↑ − ½ iy↓,
l_p·s iy↓ = i(iz)(½↑) + i(−ix)(−½↓) = −½ z↑ − ½ x↓.

The space is closed and the one-electron matrix is diag(ε) + (ζ/2)(J − 1), J being the matrix of ones. By (11) the ground state has the hole in the top eigenvector (a, b, c). Its equation gives components proportional to 1/(E + ζ/2 − ε_i), and the top eigenvalue E is not below any diagonal element ε_i, so a, b, c > 0. The pair is

|+⟩ = c z↑ + (ax + iby)↓,  |−⟩ = (ax − iby)↑ − c z↓ = −Θ|+⟩.

Write m = κ l_p + g_e s with κ = −k. Then ⟨+|s_z|+⟩ = ½(c² − a² − b²). Also l_z(ax + iby) = iay + bx, whose overlap with ax + iby is ab + (−ib)(ia) = 2ab. For x: s_x|−⟩ = ½[(ax − iby)↓ − c z↑] has overlap ½(a² − b² − c²) with |+⟩, and l_x|−⟩ = b z↑ + ic y↓ has overlap bc + (−ib)(ic) = 2bc. For y: s_y|−⟩ = (i/2)[(ax − iby)↓ + c z↑] gives (i/2)(a² − b² + c²), and l_y|−⟩ = −ia z↑ − ic x↓ gives −2iac. The remaining elements vanish: m_z connects none of z↑, x↓, y↓ with x↑, y↑, z↓, and m_x, m_y connect none of the first three with each other. By (2), g is diagonal:

g_x = g_e(a² − b² − c²) + 4κbc,
g_y = g_e(b² − a² − c²) + 4κac,  (12)
g_z = g_e(c² − a² − b²) + 4κab.

For a = b = c each value is −(g_e + 4k)/3 and s = −1; for c → 1 the values tend to −g_e, −g_e, +g_e and s = +1. With xy highest, c is the largest component, g_x and g_y stay negative, and s is the sign of g_z. In the axial case ε = (0, 0, δ), a = b, r = c/a, g_z = 0 requires r² = 2 + 4k/g_e. The eigenvalue equations E = (ζ/2)(1 + r) and Er = δr + ζ give δ = (ζ/2)(1 + r − 2/r).

The parameters are ζ = 400 cm⁻¹, k = 0.9, g_e = 2.00232. The octahedral limit is |g| = (2.00232 + 3.6)/3 = 1.86744, det g = −6.51238. The axial crossing has r = 1.94882 and δ = 200(2.94882 − 1.02626) = 384.51 cm⁻¹; a root search on det g from explicit five-electron matrices returns 384.513 cm⁻¹.

Take ε = (0, 100, 300) cm⁻¹, for which Δ = 560.56 cm⁻¹ and (a, b, c) = (0.44487, 0.51222, 0.73466). To imitate raw output, the five-electron matrices are expressed in axes rotated by ZYZ Euler angles 30°, 40°, 50° and in a basis mixed by U = exp(−iθ·σ), θ = (0.7, 0.4, −0.3):

m_x: m₁₁ = −0.86909, m₁₂ = −0.03118 − 0.24490i
m_y: m₁₁ = 0.43254, m₁₂ = 0.60484 − 0.94720i
m_z: m₁₁ = 0.44604, m₁₂ = −0.57030 + 0.30849i

Equation (2) doubles these, with a sign change for the imaginary part:

g_x = (−0.06237, 0.48980, −1.73819)
g_y = (1.20967, 1.89440, 0.86509)
g_z = (−1.14061, −0.61699, 0.89209)

Then G_xx = 0.00389 + 0.23990 + 3.02130 = 3.26509 and G_xy = −0.07545 + 0.92788 − 1.50369 = −0.65126; likewise G_yy = 5.80042, G_zz = 2.47747, G_xz = −1.78167, G_yz = −1.77685. The eigenvalues 0.43729, 4.52926, 6.57644 have roots 0.66128, 2.12820, 2.56446, with axes X = (−0.557, −0.321, −0.766), Y = (0.830, −0.263, −0.492), Z = (−0.043, −0.910, 0.413). These are the ligand axes z, y, x in that order, up to sign. For the determinant, g_y × g_z = (2.22373, −2.06587, 1.41442), and the scalar product with g_x is −0.13869 − 1.01186 − 2.45853 = −3.6091, in agreement with 4 × (−0.90226). The canonical form is diag(0.66128, −2.12820, 2.56446). Equation (12) gives −2.56446, −2.12820, −0.66128: three negative values in place of one, the same product. The last is 2.00232 × 0.07945 − 3.6 × 0.22787 = 0.1591 − 0.8203 = −0.6613, so the sign is negative because the orbital term outweighs the spin term along z.

At 1 T along laboratory z, (4) gives 0.466864 × √2.47747 = 0.73484 cm⁻¹, or 22.03 GHz. Formula and full diagonalization print 0.734845 and 0.734844 cm⁻¹, one unit apart in the last printed digit. This only bounds their difference, to below 3×10⁻⁶ of the splitting, which is consistent with the expected order (0.467/560.6)² = 7×10⁻⁷. For B along Z the exact eigenstates give the area −1.1053 = −π × 1.4073/4 and I₊ − I₋ = −1.4073 = −0.66128 × 2.12820. The Chern number is −1, against +1 for the free electron on the same grid.

Raising ε_xy to 1000 cm⁻¹ gives (a, b, c) = (0.21590, 0.23396, 0.94797) and g_z = 1.5964 − 0.1818 = +1.4146. The moduli are 1.415, 2.520, 2.614, det g = +9.318, the area is +2.800, I₊ − I₋ = +3.565 and C = +1.

The grid for C must keep each plaquette phase below π. By (10) the solid angle is magnified by at most |g_Yg_Z|/g_X²; the program uses 40 × 80 plaquettes and, for the molecular doublets below, asserts C only where this factor is under 200.

8. Example with ab initio matrices: bent CaF2⁺

The geometry is fixed, not optimized: bonds of 2.0 Å at 150°, roughly those of the neutral molecule, in the yz plane with C2 along z. The orbitals are RHF/def2-SVP orbitals of neutral CaF2 (E = −875.53162 Eh), frozen. The states are holes in the six highest occupied orbitals, of F 2p type, with H0 and m from (11); the one-electron operator is the diagonal of orbital energies plus (α²/2) Σ_A Z_A (r_A × p)·s / r_A³ in atomic units. The nuclei are unscreened, relaxation and correlation are absent and no gauge-correction term is included, so the numbers exercise the scheme and do not predict a spectrum. The signs of the L and spin–orbit integrals are fixed by grid quadrature of the defining expressions, which matches the analytic integrals to 1.0×10⁻⁴ and 8.5×10⁻⁶ of the largest element. The origin is the centre of nuclear charge.

The ground matrices give, by (2), g_x = (1.23670, 1.99228, −0.00728), g_y = (−1.74734, 1.08470, 0.01030), g_z = (0.01300, 0.00000, 2.20724). The rows are orthogonal, so the molecular axes are principal; the program asserts this for all doublets. |g_x| = √5.4987 = 2.345, |g_y| = √4.2299 = 2.057, |g_z| = 2.207. Expanding along the last row, det g = 2.20724 × 4.82264 + 0.01300 × 0.02842 = +10.645. Along x, the axis of largest g, the exact eigenstates give I₊ − I₋ = 4.540 = 2.0567 × 2.2073 and the area +3.565.

E/cm⁻¹  |g_x|  |g_y|  |g_z|  det g
0     2.34  2.06  2.21  10.65
831    1.09  3.50  1.12  4.26
1226   0.79  0.43  1.26  0.43
2811   1.29  3.03  1.23  4.80
3087   1.34  0.83  1.09  1.22
9121   1.90  1.99  1.92  7.26

All six have s = +1 and C = +1, although four are far from g_e: strong anisotropy does not imply a negative product. The table is not converged in the basis. With def2-TZVP and def2-QZVP (density-fitted) orbitals the spacings of the two close pairs of holes go from 219 to 96 and 76 cm⁻¹ and from 174 to 344 and 355 cm⁻¹. The doublet energies move by up to 290 cm⁻¹, the ground moduli by up to 0.05 and the excited moduli by up to 0.65. det g becomes 10.38 and 10.30 for the ground doublet, 1.39 and 0.94 for the second, and 0.05 and 0.02 for the third. It stays positive for all six, but for the third doublet the basis shift exceeds the smallest modulus (0.43, falling to 0.17), so the criterion of section 6 does not secure its sign. All other numbers of this section refer to def2-SVP. The spin-free hole energies are 0, 887, 1106, 2832, 3006 and 9087 cm⁻¹, and the largest orbital coefficient of s_k in the spin–orbit operator is 309 cm⁻¹, comparable to the spacings of 219 and 174 cm⁻¹ within the two close pairs. A two-orbital limit follows from (12) with c = 0 and a² + b² = 1, b of either sign: the product is g_e²(a² − b²)²(g_e − 4κab), which cannot be negative for |κ| ≤ 1 because |4ab| ≤ 2 < g_e. The partner state has ab reversed, so the axial moduli of the pair add up to 2g_e = 4.00. The |g_y| values add up to 3.94 and 3.87, y being the F–F direction. That each pair is mainly such a two-orbital system is a conjecture; the unequal transverse values 0.79 and 1.26 of the third doublet show mixing beyond it.

Moving the origin by 0.4634 bohr along z to Ca changes the ground values from 2.3449, 2.0567, 2.2073 to 2.3463, 2.0573, 2.2073. The z value cannot change, since (d × p)_z = 0 for d along z. The largest shift, 0.0014, is 0.06% of |g_x| and far below the smallest modulus 2.06. The criterion of section 6 concerns ‖δg‖₂, which a change of the moduli bounds only from below, and the program neither prints nor asserts det g at the second origin, so this comparison sizes the origin dependence of the moduli only. Taken in a fixed doublet basis, ‖δg‖₂ is 0.0014 for the ground doublet and up to 0.008 for the excited ones with the origin at Ca, and 0.005 and up to 0.06 with the origin at an F nucleus. This lies below the smallest modulus of each doublet, so s is unchanged, but the last digit of several entries in the table depends on the origin.

The numerical check, with its output, carries the symbolic checks of (3), (5), the cofactor form of (7) and (B·m)², and the numerical tests named above; (8) is checked there for a general field direction on the two t2g⁵ cases.

Calculated quantities

```
ge = 2.00231930, muB = 0.466864 cm^-1/T, Chern number free electron = 1.0000
model t2g^5: zeta = 400 cm^-1, k = 0.9, frame ZYZ 30 40 50 deg, theta = 0.7 0.4 -0.3 rad
-- eps(yz,xz,xy) = 0 100 300 cm^-1, gap = 560.56 cm^-1
a b c = 0.44487 0.51222 0.73466; closed-form gx gy gz = -2.56446 -2.12820 -0.66128
m_x: m11 = -0.86909, m12 = -0.03118 -0.24490i
m_y: m11 = 0.43254, m12 = 0.60484 -0.94720i
m_z: m11 = 0.44604, m12 = -0.57030 +0.30849i
g row x: -0.06237 0.48980 -1.73819 | G row: 3.26509 -0.65126 -1.78167
g row y: 1.20967 1.89440 0.86509 | G row: -0.65126 5.80042 -1.77685
g row z: -1.14061 -0.61699 0.89209 | G row: -1.78167 -1.77685 2.47747
eigenvalues of G = 0.43729 4.52926 6.57644
axis X (lab) = -0.55667 -0.32139 -0.76604
axis Y (lab) = 0.82960 -0.26326 -0.49240
axis Z (lab) = -0.04341 -0.90962 0.41318
Im Tr(mx my mz) = -0.90226; det g if transposed = 3.60905
canonical diagonal g = 0.66128 -2.12820 2.56446
1 T along lab z: exact 0.734844, formula 0.734845 cm^-1 = 22.030 GHz
|gX| |gY| |gZ| = 0.66128 2.12820 2.56446; det g = -3.60905; Chern = -1.0000
B along Z: area -1.1053 (formula -1.1053), I+ - I- -1.4073 (formula -1.4073)
splitting error ratio for doubled field = 8.000
-- eps(yz,xz,xy) = 0 100 1000 cm^-1, gap = 932.43 cm^-1
a b c = 0.21590 0.23396 0.94797; closed-form gx gy gz = -2.61411 -2.51990 1.41460
|gX| |gY| |gZ| = 1.41460 2.51990 2.61411; det g = 9.31839; Chern = 1.0000
B along Z: area 2.7996 (formula 2.7997), I+ - I- 3.5647 (formula 3.5647)
splitting error ratio for doubled field = 8.000
axial sign change: r = 1.94882, formula 384.513, root search 384.513 cm^-1
octahedral limit: |g| = 1.86744, det g = -6.51238
g = 3, 2, 1e-9: smallest from SVD 1.00000e-09, from sqrt eig G 0.00e+00
-- CaF2: R = 2.0 A, angle = 150 deg, yz plane, C2 = z, E(RHF) = -875.53162 Eh
F 2p orbital energies = -0.54585 -0.51814 -0.51735 -0.50948 -0.50849 -0.50445 Eh
spin-free hole energies = 0 887 1106 2832 3006 9087 cm^-1
largest spin-orbit element (alpha^2/2)|A| = 309.2 cm^-1
quadrature vs analytic, relative: L 1.0e-04, spin-orbit 8.5e-06
doublet 0: E 0.0 cm^-1, |g| xyz 2.3449 2.0567 2.2073, det 10.6451, C 1.00
doublet 1: E 831.4 cm^-1, |g| xyz 1.0876 3.5036 1.1187, det 4.2625, C 1.00
doublet 2: E 1225.8 cm^-1, |g| xyz 0.7870 0.4348 1.2646, det 0.4327, C 1.00
doublet 3: E 2811.3 cm^-1, |g| xyz 1.2861 3.0332 1.2317, det 4.8048, C 1.00
doublet 4: E 3087.1 cm^-1, |g| xyz 1.3429 0.8346 1.0906, det 1.2224, C 1.00
doublet 5: E 9120.8 cm^-1, |g| xyz 1.9035 1.9861 1.9202, det 7.2597, C 1.00
ground m_x: m11 = -0.00364, m12 = 0.61835 -0.99614i
ground m_y: m11 = 0.00515, m12 = -0.87367 -0.54235i
ground m_z: m11 = 1.10362, m12 = 0.00650 -0.00000i
ground, B along largest g: area 3.5654, I+ - I- 4.5396, error ratio 8.000
origin: charge centre z = 0.4634 bohr; origin at Ca: |g| xyz 2.3463 2.0573 2.2073
```
